# Stress-Free Oxidation of a Silicon Cylinder: Reaction, Radial Diffusion, Moving Boundaries: a numerical check

```python
"""Stress-free oxidation of a silicon cylinder by an oxidant from outside.

Result under test:
  -da/dt = k*theta / (gamma*S),
  S = 1 + (k/h)*(a/b) + (k*a/D)*log(b/a),
  b^2 = b0^2 + (gamma-1)*(a0^2-a^2),
together with its integrated time law and its planar limit.
  a, b    core radius and outer oxide radius (nm); a0, b0 initial values
  x       oxide thickness b-a (nm)
  D       oxidant diffusivity in the oxide (nm^2/s)
  k, h    interface reaction and surface transfer coefficients (nm/s)
  theta   C*/N, equilibrium dissolved oxidant concentration divided by
          the oxidant molecules bound per unit volume of oxide
  gamma   oxide volume formed per volume of silicon consumed
Concentrations are in units of C*.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import xlogy

D, k, h = 1.0e6, 2.0e4, 2.0e5
theta, gamma = 1.0e-6, 2.25
a0, b0 = 50.0, 52.0
a_mid = 25.0


def outer_radius(a, a_start=a0, b_start=b0):
    return np.sqrt(b_start**2 + (gamma - 1) * (a_start**2 - a**2))


def resistances(a, b, k=k, h=h):
    """Reaction, surface and diffusion terms of S."""
    return 1.0, (k / h) * a / b, -(k / D) * xlogy(a, a / b)


def core_speed(a, b, k=k, h=h):
    return k * theta / (gamma * sum(resistances(a, b, k, h)))


def thickness_rate(a, b, k=k, h=h):
    return core_speed(a, b, k, h) * (1 + (gamma - 1) * a / b)


def planar_rate(x, k=k, h=h):
    return theta / (1 / k + 1 / h + x / D)


def elapsed_time(a, a_start=a0, b_start=b0, theta=theta):
    b = outer_radius(a, a_start, b_start)
    log_part = (b**2 * np.log(b / a_start)
                - b_start**2 * np.log(b_start / a_start)) / (2 * (gamma - 1))
    log_part += xlogy(a * a, a / a_start) / 2
    bracket = (a_start - a + (k / h) * (b - b_start) / (gamma - 1)
               + (k / D) * log_part)
    return gamma * bracket / (k * theta)


def solved_profile(a, b, n=2000):
    """Finite-volume solution of steady radial diffusion; no logarithms."""
    r = np.linspace(a, b, n + 1)
    g = D * 0.5 * (r[1:] + r[:-1]) / ((b - a) / n)
    bands = np.zeros((3, n + 1))
    bands[0, 1:] = -g
    bands[2, :-1] = -g
    bands[1, :-1] += g
    bands[1, 1:] += g
    bands[1, 0] += a * k
    bands[1, -1] += b * h
    source = np.zeros(n + 1)
    source[-1] = b * h
    return solve_banded((1, 1), bands, source)


# Steady concentrations at both boundaries, thin to thick oxide.
for a, b in [(50.0, 52.0), (25.0, 71.0), (10.0, 75.0), (200.0, 300.0)]:
    c = solved_profile(a, b)
    parts = resistances(a, b)
    assert abs(c[0] * sum(parts) - 1) < 1e-5
    assert abs(c[-1] - (1 - parts[1] / sum(parts))) < 1e-5
    # Interface flux exceeds that through a flat oxide of equal thickness.
    flat = solved_profile(1.0e6, 1.0e6 + b - a)
    assert c[0] > flat[0]

# Time law against quadrature of numerically solved interface fluxes.
nodes, weights = np.polynomial.legendre.leggauss(16)
radii = a_mid + (a0 - a_mid) * (nodes + 1) / 2
slowness = [gamma / (k * theta * solved_profile(q, outer_radius(q))[0])
            for q in radii]
time_quadrature = (a0 - a_mid) / 2 * np.dot(weights, slowness)
t_mid = elapsed_time(a_mid)
assert abs(time_quadrature / t_mid - 1) < 1e-5

# Thickness rate against the numerical slope of the integrated motion.
for a in (45.0, 25.0, 5.0):
    d = 1e-3
    dx = (outer_radius(a - d) - (a - d)) - (outer_radius(a + d) - (a + d))
    dt = elapsed_time(a - d) - elapsed_time(a + d)
    assert abs(dx / dt / thickness_rate(a, outer_radius(a)) - 1) < 1e-6

# Complete consumption of an initially bare wire.
bare_time = gamma / (k * theta) * (
    a0 + (k / h) * a0 / (np.sqrt(gamma) + 1)
    + (k / D) * gamma * a0**2 * np.log(gamma) / (4 * (gamma - 1)))
bare_quad = quad(lambda q: 1 / core_speed(q, outer_radius(q, a0, a0)),
                 0, a0, epsabs=1e-7, epsrel=1e-10)[0]
assert abs(bare_time / bare_quad - 1) < 1e-8


def moving_boundary(theta_full, t_end, n=30):
    """Time-dependent diffusion with oxide flow, initially no oxidant.
    Faces divide the oxide into equal areas and move with it."""
    xi = np.arange(n + 1) / n
    mid = (xi[1:] + xi[:-1]) / 2

    def rhs(t, y):
        a, b = y[-2:]
        area = b * b - a * a
        c = 2 * n * y[:-2] / area
        log_r = 0.5 * np.log(a * a + mid * area)
        gi = D / (log_r[0] - np.log(a))
        go = D / (np.log(b) - log_r[-1])
        p = gi + a * k
        root = np.sqrt(p * p + 4 * a * k * theta_full * gi * c[0])
        ca = 2 * gi * c[0] / (p + root)
        cb = (go * c[-1] + b * h) / (go + b * h)
        speed = k * theta_full * ca / gamma
        flux = np.empty(n + 1)
        flux[0] = -a * k * ca
        flux[-1] = -b * h * (1 - cb)
        flux[1:-1] = (-D * np.diff(c) / np.diff(log_r)
                      + gamma * a * speed * (1 - xi[1:-1])
                      * (c[1:] + c[:-1]) / 2)
        return np.concatenate((flux[:-1] - flux[1:],
                               [-speed, (gamma - 1) * a * speed / b]))

    start = np.concatenate((np.zeros(n), [a0, b0]))
    sol = solve_ivp(rhs, (0, t_end), start, method="BDF",
                    rtol=1e-8, atol=1e-9)
    assert sol.success
    return sol.y[-2, -1], sol.y[-1, -1]


# The quasi-steady error must vanish in proportion to theta.
full_thetas = [0.02, 0.01, 0.005]
shifts = []
for value in full_thetas:
    a_full, b_full = moving_boundary(value, elapsed_time(a_mid, theta=value))
    assert abs(b_full - outer_radius(a_full)) < 1e-4
    shifts.append(a_full - a_mid)
assert shifts[-1] > 0
for coarse, fine in zip(shifts[:-1], shifts[1:]):
    assert 1.85 < coarse / fine < 2.15

# Planar limit: the time error is inversely proportional to the radius.
B = 2 * D * theta
A = 2 * D * (1 / k + 1 / h)
planar_errors = []
for big in (1.0e4, 2.0e4):
    a_end = brentq(lambda q: outer_radius(q, big, big + 2) - q - 30,
                   big - 30, big)
    planar_time = (30**2 - 2**2 + A * (30 - 2)) / B
    planar_errors.append(elapsed_time(a_end, big, big + 2) / planar_time - 1)
assert abs(planar_errors[0]) < 0.01
assert abs(planar_errors[0] / planar_errors[1] - 2) < 0.05

# First curvature correction to the thickness rate at equal thickness.
for x in (5.0, 30.0, 300.0):
    e = 1e-3
    coefficient = ((D / h + x / 2) / (D / k + D / h + x)
                   - (gamma - 1) / gamma)
    ratio = thickness_rate(x / e, x / e + x) / planar_rate(x)
    assert abs((ratio - 1) / e - coefficient) < 3e-3

# Diffusion-limited crossover of cylindrical and planar thickness rates.
e_cross = brentq(lambda e: e * (gamma + e)
                 - gamma * (1 + e) * np.log1p(e), 0.05, 5)


def fast_ratio(e):
    return (thickness_rate(100.0, 100 * (1 + e), 1e12, 1e12)
            / planar_rate(100 * e, 1e12, 1e12))


assert abs(fast_ratio(e_cross) - 1) < 1e-5
assert fast_ratio(0.5 * e_cross) < 1 < fast_ratio(2 * e_cross)

# Worked example.
b_mid = outer_radius(a_mid)
x_mid = b_mid - a_mid
parts = resistances(a_mid, b_mid)
S = sum(parts)
x0 = b0 - a0
x_flat = -A / 2 + np.sqrt(A**2 / 4 + x0**2 + A * x0 + B * t_mid)
flat_consumed = (x_flat - x0) / gamma


def rate_gap(a):
    b = outer_radius(a)
    return thickness_rate(a, b) - planar_rate(b - a)


a_cross = brentq(rate_gap, 1e-6, a_mid)
b_cross = outer_radius(a_cross)
t_final = elapsed_time(0.0)

print(f"initial core radius a0 = {a0:.1f} nm")
print(f"initial outer radius b0 = {b0:.1f} nm")
print(f"diffusivity D = {D:.3e} nm^2/s")
print(f"reaction coefficient k = {k:.3e} nm/s")
print(f"surface coefficient h = {h:.3e} nm/s")
print(f"concentration ratio C*/N = {theta:.1e} (dimensionless)")
print(f"volume ratio gamma = {gamma:.2f} (dimensionless)")
print(f"planar constant A = {A:.3f} nm")
print(f"planar constant B = {B:.3f} nm^2/s")
print("trajectory: a/nm, b/nm, x/nm, t/s, -da/dt in nm/s, dx/dt in nm/s")
for a in (50.0, 40.0, 30.0, 25.0, 20.0, 10.0, 0.0):
    b = outer_radius(a)
    print(f"  {a:5.1f} {b:8.4f} {b-a:8.4f} {elapsed_time(a):9.2f}"
          f" {core_speed(a, b):.6f} {thickness_rate(a, b):.6f}")
print(f"at a = {a_mid:.1f} nm:")
print(f"  reaction term of S = {parts[0]:.5f} (dimensionless)")
print(f"  surface term of S = {parts[1]:.5f} (dimensionless)")
print(f"  diffusion term of S = {parts[2]:.5f} (dimensionless)")
print(f"  S = {S:.5f} (dimensionless)")
print(f"  C(a)/C* = {1/S:.5f} (dimensionless)")
print(f"  C(b)/C* = {1-parts[1]/S:.5f} (dimensionless)")
print(f"  time from solved fluxes = {time_quadrature:.2f} s")
print(f"  planar dx/dt at equal x = {planar_rate(x_mid):.6f} nm/s")
print(f"  flat oxide thickness at equal time = {x_flat:.4f} nm")
print(f"  silicon depth consumed, wire = {a0-a_mid:.4f} nm")
print(f"  silicon depth consumed, flat = {flat_consumed:.4f} nm")
print(f"thickness rates equal at a = {a_cross:.4f} nm")
print(f"thickness rates equal at x = {b_cross-a_cross:.4f} nm")
print(f"diffusion-limited crossover x/a = {e_cross:.5f} (dimensionless)")
print(f"complete consumption time = {t_final:.2f} s = {t_final/3600:.4f} h")
print(f"bare-wire consumption time = {bare_time:.2f} s")
print("moving-boundary test: C*/N, core radius minus quasi-steady value/nm")
for value, shift in zip(full_thetas, shifts):
    print(f"  {value:.3f} {shift:.5f}")
print("shift scaled linearly to the example's C*/N = "
      f"{shifts[-1]*theta/full_thetas[-1]:.2e} nm")
print(f"planar-limit relative time error, a0 = 10000 nm: "
      f"{planar_errors[0]:.3e}")
print(f"planar-limit relative time error, a0 = 20000 nm: "
      f"{planar_errors[1]:.3e}")
print("finished without a failed check")
```

Output:

```
initial core radius a0 = 50.0 nm
initial outer radius b0 = 52.0 nm
diffusivity D = 1.000e+06 nm^2/s
reaction coefficient k = 2.000e+04 nm/s
surface coefficient h = 2.000e+05 nm/s
concentration ratio C*/N = 1.0e-06 (dimensionless)
volume ratio gamma = 2.25 (dimensionless)
planar constant A = 110.000 nm
planar constant B = 2.000 nm^2/s
trajectory: a/nm, b/nm, x/nm, t/s, -da/dt in nm/s, dx/dt in nm/s
   50.0  52.0000   2.0000      0.00 0.007829 0.017239
   40.0  61.8789  21.8789   1451.36 0.006288 0.011368
   30.0  68.5857  38.5857   3124.69 0.005772 0.008929
   25.0  71.0475  46.0475   3997.18 0.005707 0.008218
   20.0  73.0000  53.0000   4871.24 0.005752 0.007722
   10.0  75.5248  65.5248   6552.51 0.006270 0.007308
    0.0  76.3479  76.3479   7969.24 0.008889 0.008889
at a = 25.0 nm:
  reaction term of S = 1.00000 (dimensionless)
  surface term of S = 0.03519 (dimensionless)
  diffusion term of S = 0.52224 (dimensionless)
  S = 1.55742 (dimensionless)
  C(a)/C* = 0.64209 (dimensionless)
  C(b)/C* = 0.97741 (dimensionless)
  time from solved fluxes = 3997.18 s
  planar dx/dt at equal x = 0.009896 nm/s
  flat oxide thickness at equal time = 51.0347 nm
  silicon depth consumed, wire = 25.0000 nm
  silicon depth consumed, flat = 21.7932 nm
thickness rates equal at a = 2.9515 nm
thickness rates equal at x = 73.3250 nm
diffusion-limited crossover x/a = 0.39735 (dimensionless)
complete consumption time = 7969.24 s = 2.2137 h
bare-wire consumption time = 7902.67 s
moving-boundary test: C*/N, core radius minus quasi-steady value/nm
  0.020 0.10876
  0.010 0.05462
  0.005 0.02737
shift scaled linearly to the example's C*/N = 5.47e-06 nm
planar-limit relative time error, a0 = 10000 nm: 6.008e-04
planar-limit relative time error, a0 = 20000 nm: 3.005e-04
finished without a failed check
```
